**Normal-incidence absorption of parabolic quantum dots**

A layer of quantum dots, each holding Ne conduction electrons, is lit at normal incidence. This section derives where the layer absorbs, how much it absorbs when summed over frequency, and how high the absorption peak is when the dots differ in size. The position follows from the generalised Kohn theorem: if the lateral confinement is parabolic, uniform light moves the electrons only as a whole, so their mutual repulsion cannot affect the line.

**1. Premises and conventions**

SI units are used. The elementary charge is e > 0, so an electron has charge −e. The film lies in the xy plane and the light travels along z. The field is linearly polarised, and its direction in the plane is called x.

(a) The electrons of one dot have a constant lateral effective mass m and no spin-orbit coupling. The dot Hamiltonian without light is

H₀ = Σᵢ [ (pₓᵢ² + p_yᵢ²)/(2m) + ½mω₀²(xᵢ² + yᵢ²) + h_z(i) ] + Σ_{i<j} u(xᵢ − xⱼ, yᵢ − yⱼ, zᵢ, zⱼ).  (1)

Here h_z(i) contains the motion of electron i along z and may have any form. The repulsion u depends on the lateral coordinates through their differences. This holds for the Coulomb repulsion when the dots and the matrix between them share one dielectric constant, which is taken to be the case.

(b) The well frequency ω₀ does not depend on Ne.

(c) The light field E(t) is uniform across a dot.

(d) The medium is transparent apart from the dot electrons and has the real refractive index n on both sides of the layer. Each dot is driven by the incident field alone. The fields radiated by the other dots are left out.

(e) The energy that the electrons take from the light counts as absorbed.

The potential energy of a charge −e at xᵢ in the field E is +eExᵢ. With light the Hamiltonian is therefore

H = H₀ + eE(t) Σᵢ xᵢ.  (2)

**2. The light couples to the centre of mass**

Define the centre of mass X, the total momentum P and the total mass M by

X = (1/Ne) Σᵢ xᵢ,  P = Σᵢ pₓᵢ,  M = Ne m.

From [xᵢ, pₓⱼ] = iħδᵢⱼ it follows that [X, P] = (1/Ne)·Ne·iħ = iħ.

Expanding the squares of all differences gives

Σ_{i<j} (xᵢ − xⱼ)² = Ne Σᵢ xᵢ² − (Σᵢ xᵢ)²,

because each xᵢ² occurs in Ne − 1 pairs and each product −2xᵢxⱼ occurs once. Solved for the sum of squares, this reads

Σᵢ xᵢ² = Ne X² + (1/Ne) Σ_{i<j} (xᵢ − xⱼ)².  (3)

The x components of momentum commute with each other, so the same algebra gives

Σᵢ pₓᵢ² = P²/Ne + (1/Ne) Σ_{i<j} (pₓᵢ − pₓⱼ)².  (4)

Inserting (3) and (4) in (1) splits the Hamiltonian into two parts:

H₀ = H_c + H_r,  H_c = P²/(2M) + ½Mω₀²X².  (5)

The part H_r contains the differences xᵢ − xⱼ and pₓᵢ − pₓⱼ, all motion along y and z, and the repulsion u. Each of these commutes with X and with P. For the differences this is seen from

[P, xᵢ − xⱼ] = −iħ + iħ = 0,  [X, pₓᵢ − pₓⱼ] = (iħ − iħ)/Ne = 0.

Hence H_r commutes with H_c. The light term in (2) equals Ne e E(t) X, and it also commutes with H_r. The light therefore changes the state of the centre of mass and leaves the energy H_r of the other motions as it was.

**3. The single transition frequency**

Since H_r commutes with X and P, the commutators with H₀ are those of one harmonic oscillator:

[H₀, X] = [P², X]/(2M) = −iħP/M,  (6)

[H₀, P] = ½Mω₀²[X², P] = iħMω₀²X.  (7)

Applying them in turn gives

[H₀, [H₀, X]] = −(iħ/M)(iħMω₀²X) = ħ²ω₀²X.  (8)

Take the matrix element of (8) between eigenstates |i⟩ and |f⟩ of H₀ with energies Eᵢ and E_f. Each commutator with H₀ supplies a factor E_f − Eᵢ, so

[ (E_f − Eᵢ)² − ħ²ω₀² ] ⟨f|X|i⟩ = 0.  (9)

A dipole matrix element can differ from zero only if |E_f − Eᵢ| = ħω₀. This holds for every Ne, every repulsion u of the stated form and every initial eigenstate.

**4. Energy taken from a light pulse**

The strength of the line follows from the motion of the mean values. For an operator O without explicit time dependence, d⟨O⟩/dt = (i/ħ)⟨[H, O]⟩. The light term commutes with X, and its commutator with P is Ne e E [X, P] = iħ Ne e E. With (6) and (7) this gives

d⟨X⟩/dt = ⟨P⟩/M,

d⟨P⟩/dt = −Mω₀²⟨X⟩ − Ne e E(t).

Differentiating the first equation and inserting the second, with M = Ne m, yields

d²⟨X⟩/dt² + ω₀²⟨X⟩ = −(e/m) E(t).  (10)

The electron number has dropped out of the equation of motion.

Before the pulse the dot is in a stationary state, pure or mixed. In such a state the mean of any commutator with H₀ vanishes, so (6) and (7) give ⟨P⟩ = 0 and ⟨X⟩ = 0. The solution of (10) with these initial values is

⟨X⟩(t) = −(e/(mω₀)) ∫_{−∞}^{t} sin[ω₀(t − t′)] E(t′) dt′.  (11)

To confirm it, differentiate once. The boundary term vanishes because sin 0 = 0, which leaves

d⟨X⟩/dt = −(e/m) ∫_{−∞}^{t} cos[ω₀(t − t′)] E(t′) dt′.  (12)

A second differentiation gives the boundary term −(e/m)E(t) and the integral −ω₀²⟨X⟩, as (10) requires.

The mean energy of the dot changes at the rate

d⟨H₀⟩/dt = (i/ħ) Ne e E ⟨[X, H₀]⟩ = −Ne e E(t) d⟨X⟩/dt,

where [X, H₀] = iħP/M from (6) was used. Inserting (12) and integrating over the whole pulse gives the energy W taken up by one dot:

W = (Ne e²/m) ∫_{−∞}^{∞} dt ∫_{−∞}^{t} dt′ E(t) E(t′) cos[ω₀(t − t′)].

The integrand is unchanged when t and t′ are exchanged. The region t′ < t therefore contributes half of the integral over the full plane. Define the Fourier transform by

Ẽ(ω) = ∫_{−∞}^{∞} E(t) e^{iωt} dt.

For a real field, the full-plane integral of E(t)E(t′)cos[ω₀(t − t′)] is the real part of Ẽ(ω₀)Ẽ*(ω₀), which is |Ẽ(ω₀)|². Hence

W = (Ne e²/(2m)) |Ẽ(ω₀)|².  (13)

The dot takes energy from the Fourier component at ω₀ and from no other. Neither the repulsion nor the initial stationary state appears in W. No expansion in the field strength was made.

**5. Integrated absorptance of one layer**

A plane wave in a medium of index n carries the energy flux nε₀cE². The incident energy per area is

Φ = nε₀c ∫_{−∞}^{∞} E² dt = ∫₀^∞ Φ_ω dω,  Φ_ω = (nε₀c/π) |Ẽ(ω)|².  (14)

The second form is Parseval's theorem. The factor 1/π, in place of 1/(2π), arises because |Ẽ(−ω)| = |Ẽ(ω)| for a real field and only positive frequencies are kept.

The absorptance A(ω) is defined as the absorbed fraction of the energy at angular frequency ω. The absorbed energy per area is then ∫₀^∞ A(ω)Φ_ω dω for every pulse.

Let the layer hold n_d identical dots per area. By (13) it absorbs n_d W per area, and (14) turns |Ẽ(ω₀)|² into πΦ_ω(ω₀)/(nε₀c):

n_d W = n_d (Ne e²/(2m)) · πΦ_ω(ω₀)/(nε₀c).

Comparison with the definition of A(ω) gives

A(ω) = S δ(ω − ω₀),  (15)

S = ∫₀^∞ A(ω) dω = π e² Ne n_d / (2ε₀ n m c).  (16)

S is an angular frequency. It is proportional to the number of electrons per area, Ne n_d, and does not contain ω₀.

**6. Peak height with a spread of sizes**

The sharp line (15) belongs to identical dots. Now let the dots differ in size while m and Ne stay the same. As a measure of size take the oscillator length

ℓ = √(ħ/(mω₀)),  so that  ω₀ = ħ/(mℓ²).  (17)

Let ln ℓ be normally distributed about ln ℓ_m with standard deviation η. The length ℓ_m is then the median size, and η is the size broadening. From (17),

ln ω₀ = ln(ħ/m) − 2 ln ℓ.

Thus ln ω₀ is also normally distributed, with standard deviation 2η, about the logarithm of the median frequency ω_m = ħ/(mℓ_m²). Since d(ln ω) = dω/ω, the probability density of the well frequency is

p(ω) = [1/(2η√(2π) ω)] exp[ −ln²(ω/ω_m)/(8η²) ].  (18)

The layer absorbs the sum of the energies (13) of its dots. With the density (18) this is

n_d (Ne e²/(2m)) ∫₀^∞ p(ω) |Ẽ(ω)|² dω.

The steps that led to (15) now give

A(ω) = S p(ω).  (19)

Because p is normalised, the area of the spectrum is still S. Size broadening redistributes the absorption without changing its integral.

For the maximum, write L = ln(ω/ω_m). Apart from a constant, ln p equals −L − L²/(8η²). Its derivative with respect to L vanishes where

−1 − L/(4η²) = 0,  that is, L = −4η².

The second derivative is −1/(4η²) < 0, so this is the single maximum. There −L − L²/(8η²) = 4η² − 2η² = 2η². The peak position and height are therefore

ω_pk = ω_m exp(−4η²),  (20)

A_pk = S exp(2η²) / (2√(2π) η ω_m).  (21)

As η → 0 the exponential tends to 1, and the product ηA_pk tends to the constant S/(2√(2π) ω_m). In this limit the peak height falls inversely with the size broadening. For finite η, the derivative of exp(2η²)/η is (4η² − 1)exp(2η²)/η². It is negative for η < 1/2, so the peak falls with growing η throughout that range.

**7. Illustration: an n-doped HgTe dot film**

Consider one layer of a model film of n-doped HgTe colloidal dots. Each dot is modelled by an isotropic parabolic well, so h_z contains p_z²/(2m) + ½mω₀²z². Every direction is then equivalent, and the orientation of the dots in the film does not matter.

The median dot absorbs at a vacuum wavelength of 5000 nm, and each dot holds 2 electrons. The following parameters are assumed:

- effective mass m = 0.05 mₑ, with mₑ the free-electron mass;
- dot density n_d = 10¹² cm⁻²;
- size broadening η = 0.05.

The matrix is assumed to match the dots in dielectric constant. The common value is assumed to be the high-frequency dielectric constant compiled for HgTe, 15.2 (listed by Zhu 2018), at the frequency of the line. The refractive index is its square root, n = 3.90.

**Position.** The median frequency is ω_m = 2πc/λ = 3.77 × 10¹⁴ s⁻¹, or ħω_m = 248 meV. Equation (17) gives the median oscillator length ℓ_m = 2.48 nm. Over this length the phase of the light changes by nω_mℓ_m/c = 0.0121 rad, which is less than one fiftieth of a radian and agrees with premise (c).

In the same background, two electrons a distance ℓ_m apart have the Coulomb energy e²/(4πε₀n²ℓ_m) = 38.2 meV. By (9) this repulsion does not shift the line of the model dot.

**Area.** Equation (16) gives S = 1.71 × 10¹² s⁻¹. Divided by the median frequency, this is S/ω_m = 0.00454.

**Peak.** Equation (20) places the peak at the vacuum wavelength λ exp(4η²) = 5050 nm. Equation (21) gives its height:

A_pk = 1.82 %.

If η is doubled at fixed electron density and median size, the area S stays the same and the peak height is multiplied by exp(6η²)/2 = 0.508. The peak absorptance of the layer is then 0.924 %.